# The SHARC Gradient of Spin-Orbit States and Its Rotational Invariance

## Definitions and conventions

Nuclear positions are collected in $R$, and $\partial$ is the derivative with respect to any one Cartesian nuclear coordinate at fixed electron coordinates. Atomic units are used, with $\hbar=1$. The electronic Hamiltonian is

$$\hat H(R)=\hat H_0(R)+\hat V(R),$$

where $\hat H_0$ contains no spin operators and $\hat V$ is the spin-orbit operator.

The spin-free states $|nSM\rangle$ are exact eigenstates of $\hat H_0$, with $M$ referred to a fixed laboratory axis. A combined index is $\alpha=(n,S,M)$. Real wavefunctions are chosen, and the components of a multiplet are connected by the ladder operators $\hat S_\pm$ with their usual real factors. Then:

- $E_\alpha$ is the spin-free energy, and $K_{\beta\alpha}=\langle\beta|\partial\alpha\rangle$ is the derivative coupling. It is real. Differentiating $\langle\beta|\alpha\rangle=\delta_{\beta\alpha}$ gives $K_{\beta\alpha}=-K_{\alpha\beta}$.
- $V_{\beta\alpha}=\langle\beta|\hat V|\alpha\rangle$, $E=\mathrm{diag}(E_\alpha)$ and $H=E+V$.
- The diagonal states obey $Hu_i=\varepsilon_iu_i$ and $u_i^\dagger u_i=1$. The component of $u_i$ on $\alpha$ is $U_{\alpha i}$.

SHARC, surface hopping including arbitrary couplings, moves the nuclei on one surface $\varepsilon_i$. The force is minus the gradient. Hopping probabilities are not treated here. Until degeneracy is discussed, $\varepsilon_i$ is nondegenerate.

## Two states

Take one singlet and one triplet component, with energies $E_1,E_2$ and a real coupling $w$. (With real spatial functions the singlet coupling to the $M=0$ component is purely imaginary; multiplying that component by $i$ makes it real and leaves the eigenvalues unchanged.) Define $\bar E=(E_1+E_2)/2$, $\delta=(E_1-E_2)/2$ and $s=\sqrt{\delta^2+w^2}$. The eigenvalues are $\bar E\pm s$, so for the upper state

$$\partial\varepsilon=\partial\bar E+\frac{\delta\,\partial\delta+w\,\partial w}{s}.$$

The first row of the eigenvalue equation gives $wU_2=(s-\delta)U_1$. With $w^2=(s-\delta)(s+\delta)$ and normalisation,

$$U_1^2=\frac{w^2}{w^2+(s-\delta)^2}=\frac{s+\delta}{2s},\qquad U_1U_2=\frac{s-\delta}{w}U_1^2=\frac{w}{2s}.$$

Hence $U_1^2-U_2^2=\delta/s$, and

$$\partial\varepsilon=U_1^2\,\partial E_1+U_2^2\,\partial E_2+2U_1U_2\,\partial w.$$

The gradient is a weighted average of spin-free gradients plus a term from the change of the coupling.

**Limit.** For $w\to0$ with $\delta>0$, $U_1^2\to1$ and $\partial\varepsilon\to\partial E_1$. At a crossing, $\delta=0$, both weights are one half and the last term is $\pm\partial w$. There it is not reduced by any small mixing coefficient.

## Any number of states

Differentiate $\varepsilon_i=u_i^\dagger Hu_i$:

$$\partial\varepsilon_i=(\partial u_i)^\dagger Hu_i+u_i^\dagger(\partial H)u_i+u_i^\dagger H\,\partial u_i .$$

The outer terms are $\varepsilon_i[(\partial u_i)^\dagger u_i+u_i^\dagger\partial u_i]=\varepsilon_i\,\partial(u_i^\dagger u_i)=0$. Therefore

$$\partial\varepsilon_i=\sum_\alpha|U_{\alpha i}|^2\,\partial E_\alpha+u_i^\dagger(\partial V)u_i. \tag{1}$$

Here $\partial V$ is the derivative of a matrix. It contains the change of the operator and the change of the states between which it is taken:

$$\partial V_{\beta\alpha}=\langle\partial\beta|\hat V|\alpha\rangle+\langle\beta|\partial\hat V|\alpha\rangle+\langle\beta|\hat V|\partial\alpha\rangle .$$

Expand the changed states in the complete spin-free set: $|\partial\alpha\rangle=\sum_\gamma|\gamma\rangle K_{\gamma\alpha}$ and $\langle\partial\beta|=\sum_\gamma K_{\gamma\beta}\langle\gamma|=-\sum_\gamma K_{\beta\gamma}\langle\gamma|$. Thus

$$\partial V_{\beta\alpha}=\langle\beta|\partial\hat V|\alpha\rangle+\sum_\gamma\left(V_{\beta\gamma}K_{\gamma\alpha}-K_{\beta\gamma}V_{\gamma\alpha}\right).$$

A calculation retains a finite set of states. The retained $\gamma$ give the matrix commutator $[V,K]$; the omitted ones give a remainder $\Lambda$:

$$\partial V=\langle\partial\hat V\rangle+[V,K]+\Lambda,\qquad \Lambda_{\beta\alpha}=\sum_{\gamma\ \mathrm{omitted}}\left(V_{\beta\gamma}K_{\gamma\alpha}-K_{\beta\gamma}V_{\gamma\alpha}\right). \tag{2}$$

The commutator can be evaluated without differentiating any spin-orbit integral. Since $u_i$ is an eigenvector of $H$,

$$u_i^\dagger[H,K]u_i=\varepsilon_iu_i^\dagger Ku_i-u_i^\dagger Ku_i\,\varepsilon_i=0 .$$

With $H=E+V$ and $[E,K]_{\beta\alpha}=(E_\beta-E_\alpha)K_{\beta\alpha}$, this becomes

$$u_i^\dagger[V,K]u_i=-u_i^\dagger[E,K]u_i=\sum_{\beta\alpha}U^*_{\beta i}U_{\alpha i}(E_\alpha-E_\beta)K_{\beta\alpha}.$$

Inserting this in (1) and (2) gives

$$\boxed{g_i=\sum_{\beta\alpha}U^*_{\beta i}U_{\alpha i}\left[\delta_{\beta\alpha}\,\partial E_\alpha+(E_\alpha-E_\beta)K_{\beta\alpha}\right]} \tag{3}$$

$$\partial\varepsilon_i=g_i+u_i^\dagger\langle\partial\hat V\rangle u_i+u_i^\dagger\Lambda u_i. \tag{4}$$

Equation (3) is the SHARC gradient. It equals the derivative of the surface when the retained space is closed, so that $\Lambda=0$, and $\hat V$ does not depend on $R$. Otherwise it is an approximation that omits the last two terms of (4).

**Check with three states.** Let $|a\rangle,|b\rangle$ be fixed singlets, and let a fixed $\hat V$ couple a triplet component $T$ to $a$ alone, with real strength $v$. The spin-free singlets are $|1\rangle=\cos\theta|a\rangle+\sin\theta|b\rangle$ and $|2\rangle=-\sin\theta|a\rangle+\cos\theta|b\rangle$, with $\theta(R)$. Then $V_{T1}=v\cos\theta$, $V_{T2}=-v\sin\theta$ and $K_{21}=\partial\theta$. Direct differentiation gives $\partial V_{T1}=-v\sin\theta\,\partial\theta$. The commutator gives $V_{T2}K_{21}$, the same quantity with the same sign. A coupling between two singlets thus describes how their singlet-triplet couplings change.

**Limit of a spin-free near-crossing.** For $\beta\ne\alpha$, differentiate $\langle\beta|\hat H_0|\alpha\rangle=0$:

$$0=E_\alpha\langle\partial\beta|\alpha\rangle+\langle\beta|\partial\hat H_0|\alpha\rangle+E_\beta K_{\beta\alpha}.$$

Since $\langle\partial\beta|\alpha\rangle=-K_{\beta\alpha}$,

$$\langle\beta|\partial\hat H_0|\alpha\rangle=(E_\alpha-E_\beta)K_{\beta\alpha}.$$

As the gap closes, $K$ may grow without limit, but the product in (3) remains finite if the matrix element on the left does.

## Summing over multiplet components

Because $\hat H_0$ commutes with $\hat S_\pm$, $E_{nSM}$ is independent of $M$. The spin operators do not depend on $R$, so $|\partial(nSM)\rangle$ has the same $S$ and $M$ as $|nSM\rangle$. Hence $K$ is diagonal in both. It is also independent of $M$: writing $|nS,M-1\rangle=\hat S_-|nSM\rangle/c$, the product $\hat S_+\hat S_-$ acts on states of given $S,M$ as the number $c^2$, so

$$\langle mS,M-1|\partial(nS,M-1)\rangle=\frac{\langle mSM|\hat S_+\hat S_-|\partial(nSM)\rangle}{c^2}=K_{mn}.$$

Define, for two multiplets of equal spin,

$$\rho_{nm}=\sum_MU^*_{nM,i}U_{mM,i}.$$

In (3), the ordered pair $(n,m)$ contributes $\rho_{nm}(E_m-E_n)K_{nm}$. The reversed pair contributes $\rho^*_{nm}(E_n-E_m)K_{mn}=\rho^*_{nm}(E_m-E_n)K_{nm}$. Their sum contains twice the real part:

$$g_i=\sum_n\rho_{nn}\,\partial E_n+2\sum_{n<m}\mathrm{Re}\,\rho_{nm}\,(E_m-E_n)K_{nm}, \tag{5}$$

with pairs restricted to equal spin. One spin-free gradient per multiplet suffices.

**Limit of vanishing spin-orbit coupling.** The eigenvectors may then be any mixture of the components of one spatially nondegenerate multiplet. Still $\rho_{nn}=1$, the pair terms vanish, and $g_i=\partial E_n$.

## Rotation: one singlet and one triplet

Use Cartesian triplet components $T_x,T_y,T_z$, with couplings $w_x,w_y,w_z$ to a singlet. The normalised combination parallel to the coupling vector interacts with the singlet with strength $|w|$, where $|w|^2=|w_x|^2+|w_y|^2+|w_z|^2$. The two orthogonal combinations do not interact with it. The mixed energies are

$$\varepsilon_\pm=\bar E\pm\sqrt{\delta^2+|w|^2}.$$

Turning the molecule turns the coupling vector relative to the laboratory spin axes but preserves its length. The energies do not change.

If only $T_z$ is kept, $|w|^2$ is replaced by $|w_z|^2$. For a coupling vector at angle $\vartheta$ to the $z$ axis this is $|w|^2\cos^2\vartheta$. The surface then depends on orientation in empty space, and at $\vartheta=90^\circ$ the mixing vanishes.

## Rotation: the general case

Let $O$ be a proper rotation of all nuclei. Let $\mathcal U_L$ rotate the electron positions and $\mathcal U_S$ the spins. Without external fields,

$$\hat H_0(OR)=\mathcal U_L\hat H_0(R)\mathcal U_L^\dagger,\qquad \hat V(OR)=\mathcal U_L\mathcal U_S\hat V(R)\mathcal U_S^\dagger\mathcal U_L^\dagger .$$

The second relation needs the spin rotation because $\hat V$ couples spin to space. The spin-free states at $OR$ can be chosen as $|\alpha;OR\rangle=\mathcal U_L|\alpha;R\rangle$. Their spin axes remain those of the laboratory. Within each complete multiplet,

$$\mathcal U_S|nSM\rangle=\sum_{M'}|nSM'\rangle D^S_{M'M}.$$

Therefore

$$V(OR)_{\beta\alpha}=\langle\beta;R|\mathcal U_S\hat V(R)\mathcal U_S^\dagger|\alpha;R\rangle=(DVD^\dagger)_{\beta\alpha}.$$

The energy matrix commutes with $D$, since $D$ mixes only states of equal $E$. Hence

$$H(OR)=D\,H(R)\,D^\dagger,\qquad U(OR)=D\,U(R). \tag{6}$$

The matrix $D$ is unitary, so all $\varepsilon_i$ are unchanged. The same $D^S$ acts on every multiplet of spin $S$, and $D^{S\dagger}D^S=1$ makes each $\rho_{nm}$ unchanged. A single $|U_{nM,i}|^2$ has no such protection. If some $M$ are missing, $\mathcal U_S$ leads out of the retained set and (6) no longer follows.

The vectors in (5) rotate as they should. From $E_n(OR)=E_n(R)$, a displacement $d$ before rotation and $Od$ after it give the same energy change, so the gradient becomes $O\,\partial E_n$. The relation $|n;O(R+d)\rangle=\mathcal U_L|n;R+d\rangle$ gives the same rule for $K_{nm}$. With invariant coefficients $\rho_{nm}$,

$$g_i(OR)=O\,g_i(R).$$

**A stricter requirement.** Covariance does not ensure that a gradient exerts no torque. Under an infinitesimal rotation $\delta R_a=\omega\times R_a$,

$$\delta\varepsilon_i=\sum_ag_a\cdot(\omega\times R_a)=\omega\cdot\sum_aR_a\times g_a .$$

For the derivative of an invariant energy, $\tau=\sum_aR_a\times g_a$ is zero. This covers $\partial\varepsilon_i$ and each $\partial E_n$, and so also the weighted sum $\sum_n\rho_{nn}\partial E_n$. By (4), however, the $\tau$ of the SHARC gradient is minus that of the neglected terms. It can be nonzero because the spin-orbit operator is tied to the nuclei: moving them at fixed electron coordinates changes $\hat V$, and (3) omits that change. The same holds for translation. Even an operator centred on a single nucleus moves with it, so $\sum_ag_a$ can be nonzero, and $\tau$ then depends on the choice of origin. In a truncated set, the omitted-state term $\Lambda$ can contribute as well.

## A model with measurable errors

Two electrons occupy the $p$ shell of a central atom with two ligands at $r_1=3.4$ and $r_2=3.9$ bohr, $105^\circ$ apart. The parameters are round model values. With $n_a$ the unit vector to ligand $a$, the one-electron field is

$$h=\sum_aA_a\,n_an_a^T,\qquad A_a=0.040\,e^{-1.0(r_a-3.6)}\ \text{hartree}.$$

A bond energy $\tfrac12(0.10)\sum_a(r_a-3.6)^2$ is added. The repulsion is $0.020(\hat P+\hat T)$ hartree, where $\hat P$ exchanges the two orbitals and $\hat T=|t\rangle\langle t|$ with $|t\rangle=\sum_j|p_jp_j\rangle$. The spin-orbit operator, summed over electrons, is

$$\hat V=\sum_{jk}G_{jk}\,l_js_k,\qquad G=0.010\,\mathbf 1+\sum_a0.001\,e^{-2.0(r_a-3.6)}n_an_a^T\ \text{hartree}.$$

There are six singlets and three triplets, 15 states in all. The space is closed, so $\Lambda=0$.

One level can be checked by hand. The triplet $T_3$ fills both in-plane orbitals, whose field energies add to the trace $A_1+A_2$. A triplet has $\hat P=-1$ and $\hat T=0$. The bond energy is $0.05(0.04+0.09)=0.0065$ hartree, so

$$E_{T_3}=0.0065-0.0200+0.0489+0.0296=0.0650\ \text{hartree},$$

as in the numerical output.

Now follow the fourth spin-orbit state, at 0.034615 hartree. The levels $S_1$ and $T_2$ lie only 0.00138 hartree apart, and the state has weights 0.476 on $S_1$, 0.431 on $T_2$ and 0.088 on $T_1$. For ligand 1 moving outward along its bond, the weighted gradient is

$$0.4756(-0.02185)+0.4314(-0.06501)+0.0885(-0.02384)-0.00025=-0.0408,$$

in hartree/bohr, where $-0.00025$ collects the small weights. The contributions, in hartree/bohr, for this motion and for the in-plane motion across the bond (at right angles to it, towards ligand 2) are:

| Term | Along | Across |
|---|---:|---:|
| Weighted | −0.04079 | −0.00215 |
| Couplings | 0.00041 | 0.00045 |
| SHARC sum | −0.04038 | −0.00170 |
| Operator derivative | −0.00031 | −0.00018 |
| Derivative of $\varepsilon_4$ | −0.04069 | −0.00188 |

The SHARC components are $-2.076$ and $-0.087$ eV/angstrom.

The largest pair term across the bond comes from $S_1$ and $S_4$. By (5) it is

$$2(-0.04024)(0.05573)(-0.0826)=0.00037\ \text{hartree/bohr}.$$

$S_4$ has a weight of only 0.0034, but the pair term contains its amplitude to first order, and this is most of the coupling contribution.

Relative to the derivative of $\varepsilon_4$, the SHARC error is 0.8% along the bond and 10% across it. The weighted gradient has errors of 0.2% and 14%. The weighted gradient omits both the coupling term and the operator term, which have opposite signs in both directions. Along the bond their sum, 0.00010 hartree/bohr, is smaller in magnitude than the operator term alone, 0.00031, so the simpler formula is closer. Across the bond their sum, 0.00027, exceeds the operator term, 0.00018, and the SHARC gradient is closer. Adding one correct term need not reduce the error while another is missing. When the ligand part of $\hat V$ is removed, the remaining operator is fixed in this model, and (3) agrees with the numerical derivatives of all 15 eigenvalues to about $10^{-12}$ hartree/bohr. This is a property of the model, whose $p$ orbitals and central spin-orbit term do not depend on the position of the central atom. In a real molecule a one-centre spin-orbit operator moves with its nucleus, so $\hat V$ always depends on $R$, and for a displacement of that nucleus the operator term need not be small compared with the coupling term. The percentages above belong to this model and this ligand displacement.

**Truncation.** Keep $S_1$, $T_1$ and $T_2$, with all their components: seven states. Along the bond, the fourth state has a SHARC gradient of $-0.03943$. The operator term is $-0.00043$ and the omitted-state response is $0.00063$, giving $-0.03923$ hartree/bohr, the derivative of the truncated eigenvalue. Across the bond the SHARC error is 18% of that derivative. The truncated surface itself also differs from the full one: its slope along the bond is 3.6% smaller in magnitude.

**Orientation.** The molecule first lies in the $xy$ plane and is then turned by the rotation vector $(0.5,0.7,-0.3)$ rad. The $T_2$ weights for $M=1,0,-1$ change from $(0.2157,0.0000,0.2157)$ to $(0.2128,0.0057,0.2128)$. Their sum stays at 0.4314 and the energy stays at 0.034615 hartree.

The equality of the $M=\pm1$ weights follows from time reversal. It maps $M$ to $-M$ up to a sign and, for a nondegenerate state, returns the same state up to a phase.

If every triplet is reduced to its $M=0$ component, nine states remain. The third of them moves from 0.03782 to 0.03920 hartree under the same rotation. The largest torque in this set after rotation is 0.0059 hartree/rad, a spurious torque on an isolated molecule.

**Residual torque.** For the complete 15-state set, the SHARC gradient of the fourth state has $|\tau|=2.5\times10^{-4}$ hartree/rad, while the derivative of the eigenvalue has none within numerical error. If the ligand spin-orbit part is given the same decay rate as the field, this residue vanishes. The tensors $h$ and $G$ are then built from proportional ligand terms and share principal axes. An infinitesimal nuclear rotation changes $G$ by off-diagonal elements in those axes, multiplying $l_is_j+l_js_i$ with $i\ne j$. A joint half-turn of the electrons' space and spin about axis $i$ leaves $\hat H$ unchanged but reverses this operator. Its expectation value in a nondegenerate state is therefore zero.

## Degenerate surfaces

If $\varepsilon_i$ is degenerate, its eigenvectors are not unique, and the slopes are the eigenvalues of $\partial H$ within the degenerate space. They may differ, and then no single gradient exists.

Kramers pairs, for an odd number of electrons, are an exception. Let $\Theta$ be time reversal, with $\Theta^2=-1$ and $\langle a|b\rangle=\langle\Theta b|\Theta a\rangle$. In a set containing all $M$, $\partial H$ commutes with $\Theta$. Then

$$\langle u|\partial H\,\Theta u\rangle=\langle\Theta\,\partial H\,\Theta u|\Theta u\rangle=-\langle\partial H\,u|\Theta u\rangle=-\langle u|\partial H\,\Theta u\rangle,$$

so the off-diagonal element is zero. The diagonal elements are equal, because $\langle\Theta u|\partial H\,\Theta u\rangle=\langle\Theta u|\Theta\,\partial H\,u\rangle=\langle\partial H\,u|u\rangle$. If the pair is not degenerate with further states, both partners have the same gradient. The argument needs each retained $M$ to be accompanied by $-M$, since time reversal exchanges them. Rotational invariance asks for more: all $M$ of each multiplet.

## Numbers as computed

```
Bond lengths 3.4, 3.9 bohr; angle 105 degrees
Ligand field 0.040 hartree at 3.6 bohr
Decay of field, ligand spin-orbit 1.0, 2.0 1/bohr
Exchange parameter 0.020 hartree
Bond stiffness 0.10 hartree/bohr^2
Central, ligand spin-orbit 0.010, 0.001 hartree
Multiplet: E (hartree), weight in state 4,
  dE along, across bond 1 (hartree/bohr)
S1 0.038126 0.475553 -0.021848 0.001013
S2 0.051983 0.000000 -0.023842 0.007736
S3 0.079505 0.000000 -0.065014 -0.007736
S4 0.093854 0.003405 -0.039262 0.010244
S5 0.104989 0.000003 -0.068856 -0.000000
S6 0.164497 0.001091 -0.096603 -0.011256
T1 0.011983 0.088450 -0.023842 0.007736
T2 0.039505 0.431364 -0.065014 -0.007736
T3 0.064989 0.000135 -0.068856 0.000000
Lowest 7 spin-orbit energies (hartree):
0.007829 0.010914 0.011179 0.034615 0.037202 0.039726 0.042848
Smallest gap of all 15 states 2.64e-04 hartree
State 4 gradient on ligand 1: along, across (hartree/bohr)
weighted spin-free: -0.0407918 -0.0021485
coupling term: 0.0004107 0.0004500
SHARC sum: -0.0403811 -0.0016985
operator derivative: -0.0003133 -0.0001805
derivative of eigenvalue: -0.0406944 -0.0018790
SHARC sum: -2.07648 -0.08734 eV/angstrom
Largest pair term across: S1,S4
  Re rho -0.040241, energy gap 0.055728 hartree
  K -0.082604 1/bohr, term 0.0003705 hartree/bohr
Largest error, 15 states, fixed operator: 1.3e-12 hartree/bohr
7-state space, state 4: along, across (hartree/bohr)
SHARC sum: -0.0394306 -0.0017672
operator derivative: -0.0004346 -0.0001788
omitted-state response: 0.0006336 0.0004422
derivative of eigenvalue: -0.0392316 -0.0015038
Rotation vector (rad): 0.5 0.7 -0.3
T2 weights M=1,0,-1 before: 0.215682 0.000000 0.215682
T2 weights M=1,0,-1 after: 0.212818 0.005728 0.212818
T2 summed weight before, after: 0.431364 0.431364
State 4 energy before, after: 0.03461527 0.03461527 hartree
State 4 torque of SHARC sum: 2.49e-04 hartree/rad
Largest torque of SHARC sum, 15 states: 2.49e-04 hartree/rad
Same with equal decay rates: 1.1e-14 hartree/rad
State 4 torque of exact gradient: 1.5e-12 hartree/rad
M=0 only, state 3 before, after: 0.037824 0.039200 hartree
M=0 only, largest torque after: 0.005869 hartree/rad
```
